# Kohler's variational principle and a lower bound on conductivity: a numerical check

```python
"""
Result under test (Kohler's variational principle):
    sigma >= <psi,X>^2 / <psi,P psi>   for every trial function psi,
where P phi = X is the linearised Boltzmann equation for unit field,
P = symmetric collision operator, X = q v (-df0/dE), sigma = <phi,X>.
Part A: few-state model with Pauli blocking (kT = 1, dimensionless).
Part B: polar optical phonons in a parabolic band, Hartree atomic units,
phi = k_z a(E); for non-degenerate electrons mobility = thermal mean of a.
  mass, omega, kappa = 1/eps_inf - 1/eps_0, kT, n_ph = phonon occupation
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import root, minimize
from scipy.special import k1, gamma

# ---------------- Part A: general theorem on a small set of states ---------
rng = np.random.default_rng(5)
n_angle, ring_energy = 8, np.array([0.3, 1.0, 2.1])
theta = 2 * np.pi * (np.arange(n_angle) + 0.3) / n_angle
energy = np.repeat(ring_energy, n_angle)
velocity = np.sqrt(2 * energy) * np.tile(np.cos(theta), 3)
n_state, chem_pot = energy.size, 0.8
sym = rng.uniform(0.1, 1.0, (n_state, n_state))
sym = (sym + sym.T) / 2
np.fill_diagonal(sym, 0.0)
rate = sym * np.exp((energy[:, None] - energy[None, :]) / 2)


def occupation(phi):
    return 1 / (np.exp(energy - chem_pot - phi) + 1)


def collision(f):
    """Full nonlinear collision term: gain minus loss with Pauli factors."""
    return (1 - f) * (rate.T @ f) - f * (rate @ (1 - f))


f_eq = occupation(np.zeros(n_state))
thermal = f_eq * (1 - f_eq)
W = f_eq[:, None] * (1 - f_eq)[None, :] * rate
P = np.diag(W.sum(axis=1)) - W
X = -velocity * thermal                      # charge -1

step = 1e-4
jacobian = np.array([(collision(occupation(step * row))
                      - collision(occupation(-step * row))) / (2 * step)
                     for row in np.eye(n_state)]).T
assert np.allclose(jacobian, -P, atol=1e-7)
assert np.allclose(P, P.T, atol=1e-13)
eigen = np.linalg.eigvalsh(P)
assert abs(eigen[0]) < 1e-12 and eigen[1] > 1e-3
assert abs(X.sum()) < 1e-12

phi_lin = np.linalg.pinv(P, rcond=1e-12) @ X
sigma_lin = X @ phi_lin


def steady_state(field):
    """Steady occupation of the nonlinear collision term under the drive."""
    def residual(phi):
        f = occupation(phi)
        return collision(f) + field * X + (f.sum() - f_eq.sum())
    phi = root(residual, np.zeros(n_state), tol=1e-12).x
    assert np.max(np.abs(residual(phi))) < 1e-9
    return occupation(phi)


def entropy(f):
    return -np.sum(f * np.log(f) + (1 - f) * np.log(1 - f))


field = 0.05
f_plus, f_minus = steady_state(field), steady_state(-field)
sigma_steady = -velocity @ (f_plus - f_minus) / (2 * field)
assert abs(sigma_steady / sigma_lin - 1) < 1e-3

production = 0.0
for f in (f_plus, f_minus):
    c, h = collision(f), 0.01
    electrons = (entropy(f + h * c) - entropy(f - h * c)) / (2 * h)
    bath = -np.sum(energy * c)               # heat given to bath over kT
    production += (electrons + bath) / (2 * field**2)
assert abs(production / sigma_lin - 1) < 1e-3


def quotient(psi):
    return (psi @ X)**2 / (psi @ P @ psi)


trials = rng.normal(size=(2000, n_state))
best_random = max(quotient(t) for t in trials)
assert best_random < sigma_steady
start = -velocity
scale = quotient(start)


def negative_quotient(psi):
    b, d = psi @ X, psi @ P @ psi
    grad = 2 * b * X / d - 2 * b**2 * (P @ psi) / d**2
    return -b**2 / d / scale, -grad / scale


best = minimize(negative_quotient, start, jac=True, method="BFGS",
                options={"gtol": 1e-9, "maxiter": 2000})
sigma_max = -best.fun * scale
assert abs(sigma_max / sigma_steady - 1) < 1e-3

# magnetic field: antisymmetric rotation on each ring breaks the bound
shift = np.roll(np.eye(n_angle), 1, axis=1)
rotation = (shift - shift.T) / (2 * (theta[1] - theta[0]))
cyclotron = 10.0
A = cyclotron * np.diag(thermal) @ np.kron(np.eye(3), rotation)
assert np.allclose(A, -A.T)
phi_mag = np.linalg.lstsq(P + A, X, rcond=1e-12)[0]
assert np.allclose((P + A) @ phi_mag, X, atol=1e-10)
sigma_mag = X @ phi_mag
quotient_mag = (phi_lin @ X)**2 / (phi_lin @ (P + A) @ phi_lin)
assert quotient_mag > 1.05 * sigma_mag

# ---------------- Part B: polar optical phonons ----------------------------
pc = sc.physical_constants
hartree_ev = pc["Hartree energy in eV"][0]
time_au = pc["atomic unit of time"][0]
mob_cm2 = 1e4 * (pc["atomic unit of velocity"][0]
                 / pc["atomic unit of electric field"][0])
mass, omega_mev, eps_inf, eps_0, temp = 0.1, 30.0, 10.0, 12.0, 300.0
density_cm3, acoustic_si = 1e16, 5e12
omega = omega_mev * 1e-3 / hartree_ev
kT = sc.k * temp / sc.e / hartree_ev
kappa = 1 / eps_inf - 1 / eps_0
z = omega / kT
n_ph = 1 / np.expm1(z)
acoustic_kT = acoustic_si * time_au          # acoustic rate at E = kT
u_node, u_weight = np.polynomial.legendre.leggauss(20)


def angular(k, kp):
    """Integrals of 1/q^2 and x/q^2 over x = cos(angle), done in ln q."""
    lo, hi = np.log(np.abs(kp - k)), np.log(kp + k)
    half = (hi - lo) / 2
    q = np.exp(((hi + lo) / 2)[..., None] + half[..., None] * u_node)
    x = (k**2 + kp**2)[..., None] - q**2
    x = x / (2 * k * kp)[..., None]
    return half * u_weight.sum() / (k * kp), half * (x @ u_weight) / (k * kp)


def make_grid(n_offset, n_level):
    """Energies omega*(level + s^2); smooth in s at each phonon threshold."""
    s, w = np.polynomial.legendre.leggauss(n_offset)
    s, w = (s + 1) / 2, w / 2
    E = omega * (np.arange(n_level)[:, None] + s[None, :]**2)
    return E, np.broadcast_to(2 * omega * s * w, E.shape)


def thermal_mean(a, E, dE):
    return np.sum(E**1.5 * np.exp(-E / kT) * a * dE) / (gamma(2.5) * kT**2.5)


def solve_boltzmann(E, dE, polar, acoustic):
    """Solve the rate form of the Boltzmann equation on each energy ladder."""
    k = np.sqrt(2 * mass * E)
    levels, offsets = E.shape
    out = acoustic * acoustic_kT * np.sqrt(E / kT)
    M = np.zeros((offsets, levels, levels))
    i = np.arange(levels - 1)
    lower, upper = k[:-1], k[1:]
    I0, I1 = angular(lower, upper)
    strength = polar * omega * kappa * mass
    out[:-1] += strength * n_ph * upper * I0
    out[1:] += strength * (n_ph + 1) * lower * I0
    M[:, i, i + 1] = -(strength * n_ph * upper * I1 * upper / lower).T
    M[:, i + 1, i] = -(strength * (n_ph + 1) * lower * I1 * lower / upper).T
    d = np.arange(levels)
    M[:, d, d] = out.T
    rhs = np.full((offsets, levels, 1), 1 / mass)
    a = np.linalg.solve(M, rhs)[:, :, 0].T
    return thermal_mean(a, E, dE), a, out


def dissipation(a, b, E, dE, polar, acoustic):
    """Closed-form <psi_a, P psi_b> per electron."""
    k = np.sqrt(2 * mass * E)
    lo, up = k[:-1], k[1:]
    L = np.log((up + lo) / (up - lo))
    direct = (lo**2 * a[:-1] * b[:-1] + up**2 * a[1:] * b[1:]) * L
    cross = ((lo**2 + up**2) * L - 2 * lo * up)
    cross = cross * (a[:-1] * b[1:] + a[1:] * b[:-1]) / 2
    boltz = np.exp(-E / kT) * dE
    pol = n_ph * omega * kappa * mass**2
    pol *= np.sum(boltz[:-1] * (direct - cross)) / np.sum(k**3 * boltz)
    aco = mass * thermal_mean(acoustic_kT * np.sqrt(E / kT) * a * b, E, dE)
    return polar * pol + acoustic * aco


def basis_bound(basis, polar=1, acoustic=0):
    """Best bound from all linear combinations of the basis functions."""
    b = np.array([thermal_mean(u, E, dE) for u in basis])
    D = np.array([[dissipation(u, v, E, dE, polar, acoustic) for v in basis]
                  for u in basis])
    return b @ np.linalg.solve(D, b), b, D


def polynomial_bound(degree, polar=1, acoustic=0, factor=1.0):
    basis = [factor * (E / kT)**r for r in range(degree + 1)]
    return basis_bound(basis, polar, acoustic)


# golden-rule absorption rate at E = kT from a broadened delta function
k_in = np.sqrt(2 * mass * kT)
width = 0.01 * omega
k_lo = np.sqrt(2 * mass * (kT + omega - 8 * width))
k_hi = np.sqrt(2 * mass * (kT + omega + 8 * width))
kf = np.linspace(k_lo, k_hi, 2001)
xg, wg = np.polynomial.legendre.leggauss(100)
q2 = k_in**2 + kf[:, None]**2 - 2 * k_in * kf[:, None] * xg
delta = np.exp(-((kf**2 / (2 * mass) - kT - omega) / width)**2 / 2)
delta /= width * np.sqrt(2 * np.pi)
integrand = kf**2 * delta * ((2 * np.pi * omega * kappa / q2) @ wg)
rate_direct = (2 * np.pi * n_ph * 2 * np.pi / (2 * np.pi)**3
               * np.sum(integrand) * (kf[1] - kf[0]))
k_out = np.sqrt(2 * mass * (kT + omega))
rate_formula = (n_ph * omega * kappa * mass / k_in
                * np.log((k_out + k_in) / (k_out - k_in)))
assert abs(rate_direct / rate_formula - 1) < 1e-3

E, dE = make_grid(24, 32)
mu_ref, a_ref, out_rate = solve_boltzmann(E, dE, 1, 0)
mu_fine = solve_boltzmann(*make_grid(40, 40), 1, 0)[0]
assert abs(mu_ref / mu_fine - 1) < 1e-7
# solution of the rate equation obeys <phi,P phi> = <phi,X>
assert abs(dissipation(a_ref, a_ref, E, dE, 1, 0) / mu_ref - 1) < 1e-7

mu_closed = (3 * np.sqrt(np.pi / 2) * np.sinh(z / 2)
             / ((mass / kT)**1.5 * omega**2 * kappa * k1(z / 2)))
poly = [polynomial_bound(d)[0] for d in range(5)]
assert abs(poly[0] / mu_closed - 1) < 1e-7
assert all(p < q for p, q in zip(poly, poly[1:]))
assert poly[-1] < mu_ref
_, b2, D2 = polynomial_bound(1)

# trial functions resolving the phonon thresholds up to 12 omega must come
# within 0.1 % of the reference: powers of s = sqrt(E/omega - level) on each
# interval below 12 omega, a single constant above
level = np.arange(E.shape[0])[:, None] * np.ones_like(E)
s_offset = np.sqrt(E / omega - level)
pieces = [(level == n) * s_offset**r for n in range(12) for r in range(5)]
pieces.append((level >= 12) * 1.0)
mu_pieces = basis_bound(pieces)[0]
assert 0.999 * mu_ref < mu_pieces < mu_ref * (1 + 1e-7)

# out-scattering relaxation time: naive mobility, then as a trial function
a_out = 1 / (mass * out_rate)
mu_naive = thermal_mean(a_out, E, dE)
mu_trial = polynomial_bound(0, factor=a_out)[0]
assert mu_naive < mu_trial < mu_ref

# the emission threshold is what smooth polynomials miss
a_below, a_above = np.interp([0.95 * omega, 1.5 * omega],
                             E.ravel(), a_ref.ravel())
assert a_above < a_below
mu_adapted = polynomial_bound(4, factor=a_out)[0]
assert poly[-1] < mu_adapted < mu_ref

# deficit identity and second-order error
shape = (E / kT) / (1 + E / kT)
deficit = []
for size in (0.1, 0.2):
    psi = a_ref * (1 + size * shape)
    b_psi = thermal_mean(psi, E, dE)
    d_psi = dissipation(psi, psi, E, dE, 1, 0)
    rest = a_ref - b_psi / d_psi * psi
    gap = mu_ref - b_psi**2 / d_psi
    assert abs(gap / dissipation(rest, rest, E, dE, 1, 0) - 1) < 1e-3
    deficit.append(gap / mu_ref)
assert 3.3 < deficit[1] / deficit[0] < 4.5

# acoustic scattering alone, then both mechanisms
mu_ac = solve_boltzmann(E, dE, 0, 1)[0]
assert abs(mu_ac * mass * acoustic_kT * 3 * np.sqrt(np.pi) / 4 - 1) < 1e-7
ac_ratio = polynomial_bound(0, 0, 1)[0] / mu_ac
assert abs(ac_ratio - 9 * np.pi / 32) < 1e-7
mu_both = solve_boltzmann(E, dE, 1, 1)[0]
matthiessen = 1 / (1 / mu_ref + 1 / mu_ac)
both_poly = [polynomial_bound(d, 1, 1)[0] for d in (0, 2)]
assert both_poly[0] < both_poly[1] < mu_both < matthiessen


def show(label, value, unit, fmt=".5g"):
    print(f"{label}: {value:{fmt}} {unit}")


print("Few-state model, 24 states, kT = 1, dimensionless")
show("sigma from nonlinear steady state", sigma_steady, "")
show("sigma from linear equation", sigma_lin, "")
show("T * entropy production / field^2", production, "")
show("largest quotient of 2000 random trials", best_random, "")
show("numerically maximised quotient", sigma_max, "")
show("sigma_xx in magnetic field", sigma_mag, "")
show("quotient of zero-field solution there", quotient_mag, "")
print("Polar optical model")
show("mass", mass, "electron masses")
show("phonon energy", omega_mev, "meV")
show("phonon energy", omega, "hartree", ".6g")
show("eps_inf", eps_inf, "")
show("eps_0", eps_0, "")
show("kappa", kappa, "")
show("temperature", temp, "K")
show("kT", kT, "hartree", ".6g")
show("z = omega/kT", z, "")
show("phonon occupation", n_ph, "")
show("sinh(z/2)", np.sinh(z / 2), "")
show("K1(z/2)", k1(z / 2), "")
show("absorption rate at E=kT, formula", rate_formula, "a.u.")
show("absorption rate at E=kT, direct", rate_direct, "a.u.")
show("closed-form bound", mu_closed, "a.u.")
show("mobility unit", mob_cm2, "cm2/(V s) per a.u.")
show("two-term b0", b2[0], "")
show("two-term b1", b2[1], "")
show("two-term D00", D2[0, 0], "a.u.", ".6e")
show("two-term D01", D2[0, 1], "a.u.", ".6e")
show("two-term D11", D2[1, 1], "a.u.", ".6e")
for d, value in enumerate(poly):
    print(f"bound, degree {d}: {value * mob_cm2:.2f} cm2/(V s), "
          f"{100 * value / mu_ref:.3f} % of reference")
show("reference mobility", mu_ref * mob_cm2, "cm2/(V s)", ".2f")
show("reference a at 0.95 omega", a_below * mob_cm2, "cm2/(V s)", ".1f")
show("reference a at 1.5 omega", a_above * mob_cm2, "cm2/(V s)", ".1f")
show("out-scattering time, naive", mu_naive * mob_cm2, "cm2/(V s)", ".2f")
show("out-scattering time, as trial", mu_trial * mob_cm2, "cm2/(V s)", ".2f")
show("out-scattering time * degree 4", 100 * mu_adapted / mu_ref,
     "% of reference", ".3f")
show("threshold-resolving functions", 100 * mu_pieces / mu_ref,
     "% of reference", ".4f")
show("deficit, trial distortion 0.1", 100 * deficit[0], "%", ".4f")
show("deficit, trial distortion 0.2", 100 * deficit[1], "%", ".4f")
show("electron density", density_cm3, "cm^-3")
to_sigma = density_cm3 * sc.e * mob_cm2
show("conductivity bound, degree 0", poly[0] * to_sigma, "S/cm", ".4f")
show("reference conductivity", mu_ref * to_sigma, "S/cm", ".4f")
show("acoustic rate at E=kT", acoustic_si, "1/s")
show("acoustic mobility alone", mu_ac * mob_cm2, "cm2/(V s)", ".2f")
show("acoustic degree-0 bound / exact", ac_ratio, "")
show("both: bound, degree 0", both_poly[0] * mob_cm2, "cm2/(V s)", ".2f")
show("both: bound, degree 2", both_poly[1] * mob_cm2, "cm2/(V s)", ".2f")
show("both: reference mobility", mu_both * mob_cm2, "cm2/(V s)", ".2f")
show("both: Matthiessen estimate", matthiessen * mob_cm2, "cm2/(V s)", ".2f")
print("all good")
```

It prints:

```
Few-state model, 24 states, kT = 1, dimensionless
sigma from nonlinear steady state: 0.42274 
sigma from linear equation: 0.42274 
T * entropy production / field^2: 0.42274 
largest quotient of 2000 random trials: 0.18757 
numerically maximised quotient: 0.42274 
sigma_xx in magnetic field: 0.28433 
quotient of zero-field solution there: 0.42274 
Polar optical model
mass: 0.1 electron masses
phonon energy: 30 meV
phonon energy: 0.00110248 hartree
eps_inf: 10 
eps_0: 12 
kappa: 0.016667 
temperature: 300 K
kT: 0.000950043 hartree
z = omega/kT: 1.1605 
phonon occupation: 0.45633 
sinh(z/2): 0.61334 
K1(z/2): 1.3631 
absorption rate at E=kT, formula: 0.00010095 a.u.
absorption rate at E=kT, direct: 0.00010095 a.u.
closed-form bound: 77333 a.u.
mobility unit: 0.042544 cm2/(V s) per a.u.
two-term b0: 1 
two-term b1: 2.5 
two-term D00: 1.293106e-05 a.u.
two-term D01: 3.471147e-05 a.u.
two-term D11: 1.259727e-04 a.u.
bound, degree 0: 3290.05 cm2/(V s), 86.666 % of reference
bound, degree 1: 3334.13 cm2/(V s), 87.827 % of reference
bound, degree 2: 3501.70 cm2/(V s), 92.241 % of reference
bound, degree 3: 3600.95 cm2/(V s), 94.856 % of reference
bound, degree 4: 3646.03 cm2/(V s), 96.043 % of reference
reference mobility: 3796.25 cm2/(V s)
reference a at 0.95 omega: 6800.9 cm2/(V s)
reference a at 1.5 omega: 3084.6 cm2/(V s)
out-scattering time, naive: 1979.32 cm2/(V s)
out-scattering time, as trial: 3521.59 cm2/(V s)
out-scattering time * degree 4: 98.198 % of reference
threshold-resolving functions: 99.9991 % of reference
deficit, trial distortion 0.1: 0.0360 %
deficit, trial distortion 0.2: 0.1285 %
electron density: 1e+16 cm^-3
conductivity bound, degree 0: 5.2712 S/cm
reference conductivity: 6.0823 S/cm
acoustic rate at E=kT: 5e+12 1/s
acoustic mobility alone: 2646.15 cm2/(V s)
acoustic degree-0 bound / exact: 0.88357 
both: bound, degree 0: 1366.77 cm2/(V s)
both: bound, degree 2: 1469.46 cm2/(V s)
both: reference mobility: 1528.19 cm2/(V s)
both: Matthiessen estimate: 1559.27 cm2/(V s)
all good
```
